# Alternating EPR linewidths from out-of-phase modulation of two equivalent couplings

## Definitions and conventions

Consider a radical with electron spin $S=1/2$ and two nuclei of the same kind, with projections $m_1$ and $m_2$. Their isotropic hyperfine couplings $a_1(t)$ and $a_2(t)$ fluctuate because the radical changes its shape, its solvation or the place of a counterion. The nuclei are equivalent on average: both couplings have the mean $\bar a$.

Couplings, fields and linewidths are given in mT. A linewidth is a half-width at half maximum. With $\gamma=g\mu_B/\hbar$, a jump rate $k$ in s$^{-1}$ becomes the field quantity $\kappa=k/\gamma$. The symbol $t$ stands for $\gamma$ times the real time, so that $\kappa t$ is a pure number. The position in the spectrum is measured by

$$x=\frac{\omega}{\gamma}-B ,$$

where $\omega$ is the microwave angular frequency. At fixed $\omega$, $x$ grows toward low field.

In a high field only the part of $a_i\,\mathbf S\cdot\mathbf I_i$ that commutes with $S_z$ is kept:

$$\frac{H}{\hbar\gamma}=B S_z+a_1(t)S_zI_{1z}+a_2(t)S_zI_{2z}.$$

The nuclear Zeeman energy is omitted because an EPR transition leaves $m_1$ and $m_2$ unchanged, so this energy cancels between its two levels. The electron flip from $-1/2$ to $+1/2$ then occurs at

$$x=a_1m_1+a_2m_2 .$$

Each pair $(m_1,m_2)$ defines one component of the spectrum. An observed line may contain several components with the same $M=m_1+m_2$. Since $H$ is diagonal in $m_1$ and $m_2$ at all times, the modulation does not mix them, even when they coincide, and each can be treated alone.

All components have equal nuclear populations and the same intrinsic half-width $R$ from other causes, and the microwave field is too weak to saturate them. Out-of-phase modulation means

$$a_1=\bar a+\delta(t),\qquad a_2=\bar a-\delta(t),\qquad \langle\delta\rangle=0 .$$

Substitution gives

$$x=\bar a(m_1+m_2)+\delta(t)(m_1-m_2). \tag{1}$$

For $m_1=m_2$ the fluctuating term is zero at every instant: what one coupling adds, the other removes. Such a component keeps the width $R$ at every rate of modulation. For unequal projections the resonance moves, and the two derivations below find the resulting width in fast exchange,

$$\Gamma=R+(m_1-m_2)^2\int_0^\infty\langle\delta(0)\delta(t)\rangle\,dt . \tag{2}$$

The rule concerns components. An observed line can hold both sharp and broad ones, as the central line of two $^{14}$N nuclei does.

## First derivation: accumulated phase

Allow first any stationary fluctuations $\delta a_1$ and $\delta a_2$ with zero mean. The offset of a component from its mean position is

$$\xi(t)=m_1\delta a_1(t)+m_2\delta a_2(t).$$

In a frame turning at the mean frequency, the transverse magnetization of one radical acquires the phase $\phi(t)=\int_0^t\xi(t')dt'$. The ensemble signal is $e^{-Rt}\langle e^{-i\phi(t)}\rangle$. Expanding the logarithm of the average in cumulants, with $\langle\phi\rangle=0$, gives

$$\ln\langle e^{-i\phi}\rangle=-\tfrac12\langle\phi^2\rangle+\dots$$

Let $C(s)=\langle\xi(0)\xi(s)\rangle$. Stationarity makes the correlation depend on the time difference alone, and $C(-s)=C(s)$. Hence

$$\tfrac12\langle\phi^2\rangle=\tfrac12\int_0^t\!\!\int_0^t C(t'-t'')\,dt'dt''=\int_0^t(t-s)C(s)\,ds .$$

The factor $t-s$ is the length of the strip in which the later time exceeds the earlier one by $s$; the two orderings cancel the factor $1/2$.

Suppose that $C$ dies out within a correlation time $\tau_c$. For $t\gg\tau_c$ the upper limit can be extended to infinity:

$$\tfrac12\langle\phi^2\rangle\simeq t\int_0^\infty C(s)\,ds-\int_0^\infty sC(s)\,ds .$$

The second term is a constant of order $\langle\xi^2\rangle\tau_c^2$. It is negligible when the phase gathered in one correlation time is small, $\langle\xi^2\rangle\tau_c^2\ll1$. The same condition allows the higher cumulants to be dropped, because each further factor of $\xi$ brings a further factor of $\tau_c$. The signal becomes $e^{-\Gamma t}$ with $\Gamma=R+\int_0^\infty C\,ds$. With $y$ the distance from the mean position, its spectrum is

$$\frac1\pi\,\mathrm{Re}\int_0^\infty e^{iyt-\Gamma t}dt=\frac1\pi\frac{\Gamma}{\Gamma^2+y^2},$$

a Lorentzian of half-width $\Gamma$.

Now write $J_{ij}=\int_0^\infty\langle\delta a_i(0)\delta a_j(t)\rangle dt$. Assume, beyond equal means, that the statistics of the fluctuations are unchanged when the two nuclei are interchanged; then $J_{12}=J_{21}$ and $J_{11}=J_{22}$. Multiplying out $\xi(0)\xi(t)$ gives

$$\Gamma=R+J_{11}(m_1^2+m_2^2)+2J_{12}m_1m_2 . \tag{3}$$

The cross term carries the phase relation:

- For opposite phase, $\delta a_2=-\delta a_1$ and $J_{12}=-J_{11}$. The broadening is $J_{11}(m_1-m_2)^2$, which is equation (2).
- For equal phase, $J_{12}=J_{11}$ and the broadening is $J_{11}(m_1+m_2)^2$. The sharp components are then those with $m_1=-m_2$.
- For independent fluctuations, $J_{12}=0$ and the broadening is $J_{11}(m_1^2+m_2^2)$. Only $(0,0)$ stays sharp.

The protection of equal projections is therefore due to the anticorrelation of the couplings. If the anticorrelation is imperfect, a common part $s(t)=(\delta a_1+\delta a_2)/2$ remains. It adds $s(t)(m_1+m_2)$ to the offset. In fast exchange the components $(1,1)$ and $(-1,-1)$ then gain the width $4\int_0^\infty\langle s(0)s(t)\rangle dt$, so they also broaden unless this integral vanishes.

## Second derivation: jumps between two forms

Let the radical jump between form A, with couplings $(a_L,a_S)$, and form B, with couplings $(a_S,a_L)$, where $a_L>a_S$. The jumps are instantaneous, preserve the spin state and have the same rate $k$ in both directions, so the forms are equally populated. Then

$$\bar a=\frac{a_L+a_S}{2},\qquad \delta=\frac{a_L-a_S}{2},\qquad \Delta=\delta\,|m_1-m_2| ,$$

with $\delta$ now a constant amplitude. By equation (1) a component lies at $\pm\Delta$ from its mean position in the two forms. Which form carries which sign does not affect the spectrum. The transverse amplitudes obey

$$\dot u_A=-(R+i\Delta+\kappa)u_A+\kappa u_B,$$
$$\dot u_B=-(R-i\Delta+\kappa)u_B+\kappa u_A .$$

The observed signal is $\Sigma=u_A+u_B$. With $\Lambda=u_A-u_B$, adding and subtracting the equations gives

$$\dot\Sigma=-R\Sigma-i\Delta\Lambda,\qquad \dot\Lambda=-(R+2\kappa)\Lambda-i\Delta\Sigma .$$

Jumps cancel from the sum, since they only move magnetization between the forms, but they destroy the difference at the rate $2\kappa$. Equal populations give $\Sigma(0)=1$ and $\Lambda(0)=0$.

Multiply both equations by $e^{iyt}$ and integrate from zero to infinity. Integration by parts turns $\dot\Sigma$ into $-1-iy\tilde\Sigma$ and $\dot\Lambda$ into $-iy\tilde\Lambda$. With $p=R-iy$,

$$p\tilde\Sigma+i\Delta\tilde\Lambda=1,\qquad (p+2\kappa)\tilde\Lambda+i\Delta\tilde\Sigma=0 .$$

The second equation gives $\tilde\Lambda=-i\Delta\tilde\Sigma/(p+2\kappa)$. Inserting this in the first yields the line shape

$$I(y)=\frac1\pi\mathrm{Re}\,\tilde\Sigma=\frac1\pi\mathrm{Re}\,\frac{1}{p+\dfrac{\Delta^2}{p+2\kappa}} . \tag{4}$$

For $\Delta=0$ the rate drops out and a Lorentzian of half-width $R$ remains. The area of $I$ equals $\Sigma(0)=1$ by Fourier inversion at $t=0$, whatever the rate. A broadened component loses height, not area.

**Fast exchange.** When $\kappa$ is much larger than $\Delta$ and $R$, then $|p|\ll2\kappa$ over the line, and equation (4) becomes a Lorentzian with

$$\Gamma=R+\frac{\Delta^2}{2\kappa}=R+(m_1-m_2)^2\frac{\delta^2}{2\kappa}. \tag{5}$$

This is equation (2) for the jump model. The difference between the probabilities of the two forms decays as $e^{-2\kappa t}$, because each jump moves probability out of one form and into the other. The correlation function is therefore $\delta^2e^{-2\kappa t}$, with integral $\delta^2/(2\kappa)$. Faster jumps leave less time to gather phase before the offset reverses, and the line narrows.

**Slow exchange.** Trying $e^{(\lambda-R)t}$ in the equations for $\Sigma$ and $\Lambda$ gives $\lambda(\lambda+2\kappa)+\Delta^2=0$, so

$$\lambda=-\kappa\pm\sqrt{\kappa^2-\Delta^2}. \tag{6}$$

For $\kappa\ll\Delta$ these are close to $-\kappa\pm i\Delta$. The component appears as two lines near $\pm\Delta$, each of area $1/2$ and half-width $R+\kappa$. Here every jump ends the precession at one frequency, so faster jumps broaden the lines. The dependence on rate is opposite to that in fast exchange.

**Merging.** For $R=0$ we have $p=-iy$, and the real part of equation (4) is

$$I(y)=\frac1\pi\,\frac{2\kappa\Delta^2}{(\Delta^2-y^2)^2+4\kappa^2y^2}.$$

As a function of $y^2$ the denominator is least at $y^2=\Delta^2-2\kappa^2$, if this is positive. The two maxima thus lie at $\pm\sqrt{\Delta^2-2\kappa^2}$ and meet at

$$\kappa=\frac{\Delta}{\sqrt2}. \tag{7}$$

The roots in equation (6) meet later, at $\kappa=\Delta$. Between these values there are still two frequencies $\pm\Omega$, with $\Omega=\sqrt{\Delta^2-\kappa^2}$, yet only one maximum. Width alone does not explain this: two pure Lorentzians of half-width $\kappa$ at $\pm\Omega$ would stay resolved until $\Omega=\kappa/\sqrt3$, that is, until $\kappa=\sqrt3\Delta/2$. The conditions $\Sigma(0)=1$ and $\dot\Sigma(0)=0$ give $\Sigma=e^{-\kappa t}[\cos\Omega t+(\kappa/\Omega)\sin\Omega t]$ for $R=0$, and the sine term adds dispersion shapes of opposite sign to the two lines, which pull the maxima inward.

## Two $^{14}$N nuclei from slow to fast exchange

For $I=1$ there are nine components of equal area:

| $M$ | Components | $(m_1-m_2)^2$ |
|---|---|---|
| $\pm2$ | $(1,1)$ or $(-1,-1)$ | 0 |
| $\pm1$ | $(\pm1,0)$, $(0,\pm1)$ | 1, 1 |
| $0$ | $(0,0)$, $(1,-1)$, $(-1,1)$ | 0, 4, 4 |

In fast exchange the areas are $1:2:3:2:1$. Define $w=\delta^2/(2\kappa R)$, the extra width for $|m_1-m_2|=1$ in units of $R$. A Lorentzian of unit area has the height $1/(\pi\Gamma)$. If neighbouring lines do not overlap, the heights for $|M|=2,1,0$ are therefore

$$1:\frac{2}{1+w}:1+\frac{2}{1+4w}. \tag{8}$$

For $w\gg1$, still within fast exchange, this tends to $1:0:1$, and the spectrum shows three sharp lines with broad absorption between and beneath them. Since $w\gg1$ and $\kappa\gg\delta$ must hold together, strong alternation of this kind needs $\delta\gg R$.

A spectrometer with weak field modulation and phase-sensitive detection records the first derivative. The slope of a Lorentzian is greatest at $y=\pm\Gamma/\sqrt3$ and scales there as $1/\Gamma^2$. The derivative amplitude of $M=\pm1$ relative to $M=\pm2$ is thus $2/(1+w)^2$, a stronger alternation than in the absorption.

Take the round model values $a_L=1.1$ mT, $a_S=0.4$ mT and $R=0.02$ mT, with the free-electron $g$ factor. Then $\bar a=0.75$ mT, $\delta=0.35$ mT and $\gamma=1.761\times10^8$ rad s$^{-1}$ mT$^{-1}$. The static positions $a_Lm_1+a_Sm_2$ are $0$, $\pm0.40$, $\pm0.70$, $\pm1.10$ and $\pm1.50$ mT.

Equation (7) puts the merging for $|m_1-m_2|=1$ at $k=\gamma\delta/\sqrt2=4.36\times10^7$ s$^{-1}$, and for $|m_1-m_2|=2$ at twice this rate. With the actual $R$, a numerical search for zero curvature at the centre of equation (4) gives $4.23\times10^7$ and $8.58\times10^7$ s$^{-1}$.

Summing equation (4) over the nine components gives the following absorption at $x=M\bar a$, relative to that at $|M|=2$:

| $k$ (s$^{-1}$) | Maxima | $\lvert M\rvert=1$ | $M=0$ |
|---|---|---|---|
| $10^6$ | 9 | 0.17 | 1.00 |
| $10^7$ | 9 | 0.21 | 1.01 |
| $6\times10^7$ | 5 | 0.25 | 1.06 |
| $3\times10^8$ | 5 | 0.73 | 1.24 |
| $10^9$ | 5 | 1.30 | 1.63 |
| $10^{10}$ | 5 | 1.90 | 2.64 |
| $10^{11}$ | 5 | 1.99 | 2.95 |

At $10^6$ s$^{-1}$, $\kappa=0.0057$ mT and the exchanging lines have the half-width $R+\kappa=0.0257$ mT. No line is centred at $\bar a=0.75$ mT. The value 0.17 comes mostly from the line at 0.70 mT, whose wing contributes, relative to the outer height $1/(\pi R)$,

$$\frac{0.02\times0.0257}{0.0257^2+0.05^2}=0.16 .$$

At $6\times10^7$ s$^{-1}$ the components with $|m_1-m_2|=1$ have merged, while those with $|m_1-m_2|=2$, taken alone, would still show two maxima. The whole spectrum nevertheless has five maxima. Their number alone does not show that all components are in fast exchange.

At $10^9$ s$^{-1}$, $\kappa=5.68$ mT and the extra width for $|m_1-m_2|=1$ is

$$\frac{\delta^2}{2\kappa}=\frac{0.1225}{11.36}=0.0108\ \text{mT},$$

or 0.302 MHz. For $|m_1-m_2|=2$ it is four times larger, 0.0431 mT. Here $w=0.54$, and equation (8) gives $1:1.30:1.63$, in agreement with the full sum. The absorption heights still rise toward the centre, but the derivative amplitudes, found by numerical differentiation of the summed spectrum, are $1:0.84:1.11$ and already alternate.

The absorption of $M=\pm1$ falls below that of the outer lines when $w>1$ if overlap is neglected, that is, for $k<5.4\times10^8$ s$^{-1}$ within the fast regime; in the full sum the limit is $5.3\times10^8$ s$^{-1}$. At $3\times10^8$ s$^{-1}$, $w=1.80$ and the derivative amplitudes are $1:0.25:1.01$. At $10^{11}$ s$^{-1}$ the extra widths are far below $R$, and the heights approach the area ratio $1:2:3$.

## What each derivation assumes

The phase argument needs no model of the motion. It accepts any stationary modulation whose correlations die out within a finite time $\tau_c$, whatever the phase relation between the two couplings, and so shows why opposite phase matters. Its price is the condition $\langle\xi^2\rangle\tau_c^2\ll1$: it describes lines that have already merged.

The jump equations fix the motion completely: two forms, equal populations and jumps without memory. In return they hold at any rate and give the separate lines, their merging and their narrowing. They also measure the error of the phase argument. Expanding the slower root of equation (6) gives

$$\kappa-\sqrt{\kappa^2-\Delta^2}=\frac{\Delta^2}{2\kappa}\left(1+\frac{\Delta^2}{4\kappa^2}+\dots\right).$$

For $|m_1-m_2|=2$ the full root exceeds $\Delta^2/(2\kappa)$ by 0.4 % at $10^9$ s$^{-1}$ and by 4.6 % at $3\times10^8$ s$^{-1}$. At $6\times10^7$ s$^{-1}$ equation (5) would assign these components one line, where equation (4) gives two maxima.

Agreement in fast exchange does not identify the motion. Gaussian fluctuations with the same correlation function give the same width there, because the second cumulant is then the whole series. When they are slow, however, the phase average of a component tends to $e^{-\Delta^2t^2/2}$, which gives one broad Gaussian line. Slow two-site jumps give $\cos\Delta t$, which means two lines.

Unequal populations $p_A\neq p_B$ change the mean itself. The average offset becomes $(p_A-p_B)\delta(m_1-m_2)$, the nuclei are no longer equivalent on average, and the merged components $(1,0)$ and $(0,1)$ separate.

Both derivations neglect the electron–nuclear flip-flop terms of $\mathbf S\cdot\mathbf I_i$. For the component $(1,1)$, the lower level $|{-\tfrac12},1,1\rangle$ is coupled to $|{+\tfrac12},0,1\rangle$ and $|{+\tfrac12},1,0\rangle$ with matrix elements $a_1/\sqrt2$ and $a_2/\sqrt2$, across a gap of about $B$. The upper level has no such partner. Second-order perturbation theory lowers the lower level and shifts the line by

$$\frac{a_1^2+a_2^2}{2B}=\frac{1.21+0.16}{680}=0.0020\ \text{mT}$$

at $B=340$ mT, a tenth of $R$. The shift is the same in both forms, so for $\kappa\ll B$, where this static treatment of each form applies, it moves this component without broadening it at order $1/B$.

The effect on the whole spectrum was found by solving the equation of motion of the spin density matrix in the two forms numerically, with the full scalar coupling and the jumps included. The field was held fixed and the frequency varied. At $k=3\times10^8$ s$^{-1}$ the largest deviation of the secular spectrum is 10 % of its maximum at 340 mT and 1.0 % at 3400 mT, a fall close to $1/B$. At the lower field most of the deviation is a common displacement: shifting the whole secular spectrum by 0.003 mT reduces it to 2.7 %. The origin of the alternation is already contained in equation (1).

Numbers in the example were calculated in double precision.
